# Preconditioned conjugate gradients for the periodic Poisson equation with tensor permittivity: a numerical check

```python
"""
Result under test: for -div(eps(r) grad phi) = rho/eps0 in a periodic cell,
conjugate gradients preconditioned with G.eps_ref.G need at most
   ln(2 sqrt(kappa)/tol) / ln((sqrt(kappa)+1)/(sqrt(kappa)-1))   (rounded up)
steps on every grid with an odd number of points along each axis.
kappa = lam_hi/lam_lo, the extremes over r of the
eigenvalues lam of eps(r) v = lam eps_ref v; tol = relative residual in the
norm sqrt(r . P^-1 r), with P = G.eps_ref.G.
Units: nm, V, eV, charge in units of e. The two-dimensional model is unitless.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh
from scipy.sparse import diags
from scipy.sparse.linalg import splu
from scipy.special import erf

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9      # V nm
TOL = 1e-8


class PeriodicPoisson:
    """Fourier collocation of -div eps grad, with its reference operator."""

    def __init__(self, shape, lengths, eps, ref):
        assert all(n % 2 == 1 for n in shape)      # no Nyquist mode
        self.shape, self.dim, self.eps = shape, len(shape), eps
        freqs = [np.fft.fftfreq(n, 1 / n) for n in shape[:-1]]
        freqs.append(np.fft.rfftfreq(shape[-1], 1 / shape[-1]))
        waves = [2 * np.pi * f / L for f, L in zip(freqs, lengths)]
        self.G = np.meshgrid(*waves, indexing="ij", sparse=True)
        symbol = sum(ref[a, b] * self.G[a] * self.G[b]
                     for a in range(self.dim) for b in range(self.dim))
        zero = (0,) * self.dim
        symbol[zero] = 1.0
        self.inverse_symbol = 1 / symbol
        self.inverse_symbol[zero] = 0.0            # zero-mean gauge
        self.pairs = [(a, b) for a in range(self.dim)
                      for b in range(self.dim) if np.any(eps[a, b])]

    def gradient(self, u):
        u_hat = rfftn(u)
        return [irfftn(1j * g * u_hat, s=self.shape) for g in self.G]

    def apply(self, u):
        grad = self.gradient(u)
        flux = [np.zeros(self.shape) for _ in range(self.dim)]
        for a, b in self.pairs:
            flux[a] += self.eps[a, b] * grad[b]
        div_hat = sum(1j * g * rfftn(f) for g, f in zip(self.G, flux))
        return -irfftn(div_hat, s=self.shape)

    def precondition(self, r):
        return irfftn(self.inverse_symbol * rfftn(r), s=self.shape)


def conjugate_gradient(op, source, tol=TOL, plain=False, max_steps=20000):
    """Same stopping norm with and without the preconditioner."""
    u = np.zeros(op.shape)
    r = source - source.mean()
    pr = op.precondition(r)
    start = np.vdot(r, pr)
    z = r if plain else pr
    p, rz = z.copy(), np.vdot(r, z)
    for step in range(1, max_steps + 1):
        Ap = op.apply(p)
        alpha = rz / np.vdot(p, Ap)
        u += alpha * p
        r = r - alpha * Ap
        pr = op.precondition(r)
        if np.vdot(r, pr) <= tol**2 * start:
            return u, step
        z = r if plain else pr
        rz_new = np.vdot(r, z)
        p = z + (rz_new / rz) * p
        rz = rz_new
    raise RuntimeError("no convergence")


def step_bound(kappa, tol=TOL):
    root = np.sqrt(kappa)
    return int(np.ceil(np.log(2 * root / tol)
                       / np.log((root + 1) / (root - 1))))


# ---- two-dimensional model: principal values 12 s and 2 s, rotating axes ----
def rotated(theta, major, minor):
    c, s = np.cos(theta), np.sin(theta)
    return np.array([[major * c * c + minor * s * s, (major - minor) * c * s],
                     [(major - minor) * c * s, major * s * s + minor * c * c]])


MEAN_ANGLE, WOBBLE = np.radians(30), np.radians(5)
MAJOR, MINOR = 12.0, 2.0
tensor_ref = rotated(MEAN_ANGLE, MAJOR, MINOR)
unit_ref = np.eye(2)


def model_eps(n):
    x = 2 * np.pi * np.arange(n) / n
    X, Y = np.meshgrid(x, x, indexing="ij")
    s = 1 + 0.5 * np.cos(X) * np.cos(Y)
    return X, Y, rotated(MEAN_ANGLE + WOBBLE * np.sin(X), MAJOR * s, MINOR * s)


def pointwise_spectrum(eps, ref):
    inv_chol = np.linalg.inv(np.linalg.cholesky(ref))
    local = np.moveaxis(eps, (0, 1), (-2, -1))
    lam, vec = np.linalg.eigh(inv_chol @ local @ inv_chol.T)
    return lam, vec, inv_chol


n_fine = 405
X, Y, eps_fine = model_eps(n_fine)
lam, vec, inv_chol = pointwise_spectrum(eps_fine, tensor_ref)
lam_lo, lam_hi = lam.min(), lam.max()
kappa_tensor = lam_hi / lam_lo
lam_unit = pointwise_spectrum(eps_fine, unit_ref)[0]
kappa_unit = lam_unit.max() / lam_unit.min()

# short-wave packets placed at the extreme points must approach the bounds
fine_op = PeriodicPoisson((n_fine,) * 2, (2 * np.pi,) * 2, eps_fine, tensor_ref)
packet_quotients = []
for column, flat in ((0, lam[..., 0].argmin()), (1, lam[..., 1].argmax())):
    i, j = np.unravel_index(flat, X.shape)
    k = inv_chol.T @ vec[i, j][:, column]
    k *= 100 / np.linalg.norm(k)
    dx = (X - X[i, j] + np.pi) % (2 * np.pi) - np.pi
    dy = (Y - Y[i, j] + np.pi) % (2 * np.pi) - np.pi
    packet = np.exp(-(dx**2 + dy**2) / (2 * 0.12**2)) * np.cos(k[0]*dx + k[1]*dy)
    g = np.array(fine_op.gradient(packet))
    top = np.einsum("axy,abxy,bxy->", g, eps_fine, g, optimize=True)
    bottom = np.einsum("axy,ab,bxy->", g, tensor_ref, g, optimize=True)
    packet_quotients.append(top / bottom)
tiny = 1e-4        # extremes are sampled on a finite grid
assert lam_lo * (1 - tiny) <= packet_quotients[0] <= 1.05 * lam_lo
assert 0.95 * lam_hi <= packet_quotients[1] <= lam_hi * (1 + tiny)

# dense spectra from the explicit differentiation matrix of an odd grid
rng = np.random.default_rng(7)
dense_sizes = (9, 15, 21, 27)
dense_kappa, dense_plain = [], []
for n in dense_sizes:
    diff = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(diff == 0, 1, diff)
    D1 = np.where(diff == 0, 0.0, 0.5 * (-1.0)**np.abs(diff)
                  / np.sin(np.pi * safe / n))
    D = [np.kron(D1, np.eye(n)), np.kron(np.eye(n), D1)]
    eps = model_eps(n)[2]
    A = sum(D[a].T @ (eps[a, b].ravel()[:, None] * D[b])
            for a in range(2) for b in range(2))
    P = sum(tensor_ref[a, b] * D[a].T @ D[b] for a in range(2) for b in range(2))
    A, P = (A + A.T) / 2, (P + P.T) / 2
    op = PeriodicPoisson((n, n), (2 * np.pi,) * 2, eps, tensor_ref)
    trial = rng.standard_normal((n, n))
    by_matrix = (A @ trial.ravel()).reshape(n, n)
    assert np.allclose(op.apply(trial), by_matrix,
                       rtol=0, atol=1e-10 * np.abs(by_matrix).max())
    # fixing the potential to zero at one point removes the constant mode
    values = eigh(A[:-1, :-1], P[:-1, :-1], eigvals_only=True)
    assert values[0] >= lam_lo * (1 - tiny) and values[-1] <= lam_hi * (1 + tiny)
    dense_kappa.append(values[-1] / values[0])
    bare = eigvalsh(A)
    dense_plain.append(bare[-1] / bare[1])
assert dense_kappa[-1] / dense_kappa[0] < 2
assert dense_plain[-1] / dense_plain[0] > 5

# step counts with rough random sources
model_sizes = (15, 31, 63)
model_counts = []
for n in model_sizes:
    eps = model_eps(n)[2]
    source = rng.standard_normal((n, n))
    with_tensor = PeriodicPoisson((n, n), (2 * np.pi,) * 2, eps, tensor_ref)
    with_unit = PeriodicPoisson((n, n), (2 * np.pi,) * 2, eps, unit_ref)
    model_counts.append((conjugate_gradient(with_tensor, source)[1],
                         conjugate_gradient(with_unit, source)[1],
                         conjugate_gradient(with_tensor, source, plain=True)[1]))
model_counts = np.array(model_counts)
assert np.all(model_counts[:, 0] <= step_bound(kappa_tensor))
assert np.all(model_counts[:, 1] <= step_bound(kappa_unit))
assert np.ptp(model_counts[:, 0]) <= 4
assert np.all(model_counts[:, 1] > model_counts[:, 0])
assert model_counts[-1, 2] > 2 * model_counts[0, 2]

# ---- germanium slab in vacuum with a charged defect ----
SIDE, HEIGHT, THICK, EDGE = 2.5, 4.5, 2.0, 0.2      # nm
SIGMA, DEPTH_Z = 0.25, 0.5                        # nm; slab centre at z = 0
EPS_GE = 16.0                                     # rough typical value


def slab_profile(z, eps_in):
    s = 0.5 * (erf((z + THICK / 2) / EDGE) - erf((z - THICK / 2) / EDGE))
    return 1 + (eps_in - 1) * s, 1 / (1 + (1 / eps_in - 1) * s)


def periodic_gaussian(x, centre, length):
    return sum(np.exp(-(x - centre - m * length)**2 / (2 * SIGMA**2))
               for m in range(-2, 3)) / (np.sqrt(2 * np.pi) * SIGMA)


def slab_setup(n, eps_in, height=HEIGHT, ref=None):
    nz = int(round(n * height / SIDE))
    shape = (n, n, nz)
    x = np.arange(n) * SIDE / n
    z = np.arange(nz) * height / nz - height / 2
    par, perp = slab_profile(z, eps_in)
    eps = np.zeros((3, 3) + shape)
    eps[0, 0] = eps[1, 1] = par
    eps[2, 2] = perp
    gx = periodic_gaussian(x, 0.0, SIDE)
    gz = periodic_gaussian(z, DEPTH_Z, height)
    rho = gx[:, None, None] * gx[None, :, None] * gz
    rho = rho - rho.mean()
    if ref is None:
        ref = np.sqrt(eps_in) * np.eye(3)
    op = PeriodicPoisson(shape, (SIDE, SIDE, height), eps, ref)
    return op, rho, SIDE**2 * height / rho.size, z


def slab_solve(n, eps_in, tol=TOL, **options):
    op, rho, dv, z = slab_setup(n, eps_in, **options)
    phi, steps = conjugate_gradient(op, E_OVER_EPS0 * rho, tol)
    return 0.5 * dv * np.vdot(rho, phi), steps, phi, op, z


def layered_energy(eps_in, points=2000, waves=10):
    """Independent road: one equation in z per in-plane wavevector."""
    h = HEIGHT / points
    z = np.arange(points) * h - HEIGHT / 2
    par = slab_profile(z, eps_in)[0]
    perp = slab_profile(z + h / 2, eps_in)[1]     # between the nodes
    g = periodic_gaussian(z, DEPTH_Z, HEIGHT)
    area, energy = SIDE**2, 0.0
    off = -perp / h**2
    for nx in range(waves):
        for ny in range(waves):
            weight = (1 if nx == 0 else 2) * (1 if ny == 0 else 2)
            g2 = (2 * np.pi / SIDE)**2 * (nx**2 + ny**2)
            rho = np.exp(-g2 * SIGMA**2 / 2) * g / area
            if g2 == 0:
                enclosed = h * np.cumsum(rho - rho.mean())
                shift = -np.sum(enclosed / perp) / np.sum(1 / perp)
                energy += (0.5 * area * E_OVER_EPS0 * h
                           * np.sum((enclosed + shift)**2 / perp))
                continue
            main = (perp + np.roll(perp, 1)) / h**2 + par * g2
            matrix = diags([main, off[:-1], off[:-1], off[-1:], off[-1:]],
                           [0, 1, -1, points - 1, 1 - points], format="csc")
            phi = splu(matrix).solve(E_OVER_EPS0 * rho)
            energy += weight * 0.5 * area * h * np.dot(rho, phi)
    return energy


slab_sizes = (15, 25, 35, 45)
slab_rows = []
for n in slab_sizes:
    energy, steps, phi, op, z = slab_solve(n, EPS_GE)
    slab_rows.append((op.shape, SIDE / n, steps, energy))
slab_steps = np.array([row[2] for row in slab_rows])
reference_energy = layered_energy(EPS_GE)
assert abs(slab_rows[-1][3] / reference_energy - 1) < 1e-3   # grid error
assert np.all(slab_steps <= step_bound(EPS_GE))
assert np.ptp(slab_steps[1:]) <= 3

inside = np.abs(z) <= THICK / 2 - EDGE
span = np.ptp(phi[:, :, inside])
field = np.sqrt(sum(g**2 for g in op.gradient(phi)))
peak_field = 10 * field[:, :, inside].max()       # V/nm to MV/cm

contrasts = (2.0, 4.0, 8.0, 16.0, 32.0, 64.0)
contrast_rows = [slab_solve(25, c)[:2] for c in contrasts]
contrast_steps = np.array([row[1] for row in contrast_rows])
assert np.all(np.diff(contrast_steps) > 0)
assert all(k <= step_bound(c) for k, c in zip(contrast_steps, contrasts))

energy_25 = slab_rows[1][3]
loose_energy, loose_steps = slab_solve(25, EPS_GE, tol=1e-3)[:2]
loose_error = 1 - loose_energy / energy_25
assert -1e-12 <= loose_error <= EPS_GE * 1e-6

z_fine = (np.arange(4000) + 0.5) * HEIGHT / 4000 - HEIGHT / 2
par, perp = slab_profile(z_fine, EPS_GE)
mean_par, mean_perp = par.mean(), 1 / np.mean(1 / perp)
macro_ref = np.diag([mean_par, mean_par, mean_perp])
kappa_macro = (max(par.max() / mean_par, perp.max() / mean_perp)
               / min(par.min() / mean_par, perp.min() / mean_perp))
macro_steps = slab_solve(25, EPS_GE, ref=macro_ref)[1]
assert slab_steps[1] < macro_steps <= step_bound(kappa_macro)

op15, rho15 = slab_setup(15, EPS_GE)[:2]
plain_steps = conjugate_gradient(op15, E_OVER_EPS0 * rho15, plain=True)[1]
assert plain_steps > slab_steps[0]

# ---- sizes of neglected effects; material inputs are rough typical values ----
# The confinement energy is for L-valley electrons in a parabolic band, with the
# slab normal along a cube axis. The Delta valleys lie lower in so thin a slab,
# so this energy overstates the rise of the conduction-band edge and the loss of
# screening that follows from it. Confinement of holes is left out.
GAP, BREAKDOWN, N_INTRINSIC = 0.7, 0.1, 2e13      # eV, MV/cm, cm^-3
LATTICE, MASS, PENN_GAP, TEMPERATURE = 0.57, 0.12, 4.0, 300.0
bohr = const.physical_constants["Bohr radius"][0] * 1e9
valence_density = 32 / LATTICE**3
k_fermi = (3 * np.pi**2 * valence_density)**(1 / 3)
q_tf = np.sqrt(4 * k_fermi / (np.pi * bohr))


def eps_of_q(q):
    return 1 + 1 / (1 / (EPS_GE - 1) + (q / q_tf)**2)


prefactor = E_OVER_EPS0 / (4 * np.pi**2)
local_self = prefactor * quad(lambda q: np.exp(-(q*SIGMA)**2) / EPS_GE,
                              0, 10 / SIGMA)[0]
nonlocal_self = prefactor * quad(lambda q: np.exp(-(q*SIGMA)**2) / eps_of_q(q),
                                 0, 10 / SIGMA)[0]
closed_self = E_OVER_EPS0 / (8 * np.pi**1.5 * EPS_GE * SIGMA)
assert abs(local_self / closed_self - 1) < 1e-8
confinement = ((const.hbar * np.pi / (THICK * 1e-9))**2
               / (2 * MASS * const.m_e) / const.e)
eps_thin = 1 + (EPS_GE - 1) * (PENN_GAP / (PENN_GAP + confinement))**2
thin_energy = slab_solve(25, eps_thin)[0]
tall_energy = slab_solve(25, EPS_GE, height=6.3)[0]
thermal = const.k * TEMPERATURE / const.e
debye = 1e9 * np.sqrt(EPS_GE * const.epsilon_0 * thermal
                      / (2 * N_INTRINSIC * 1e6 * const.e))
carriers = N_INTRINSIC * SIDE**2 * THICK * 1e-21

# ---- report ----
print(f"2D model: principal values {MAJOR:g} s, {MINOR:g} s; s = 0.5 to 1.5")
print(f"2D axes: {np.degrees(MEAN_ANGLE):.0f} +- {np.degrees(WOBBLE):.0f} deg")
print(f"tensor ref: lam_lo {lam_lo:.4f}, lam_hi {lam_hi:.4f}")
print(f"packet quotients: {packet_quotients[0]:.4f}, {packet_quotients[1]:.4f}")
print(f"kappa bound: tensor ref {kappa_tensor:.3f}, unit ref {kappa_unit:.3f}")
for n, kp, k0 in zip(dense_sizes, dense_kappa, dense_plain):
    print(f"2D N={n}: kappa preconditioned {kp:.3f}, plain {k0:.1f}")
print(f"relative residual tolerance: {TOL:.0e}")
print(f"2D step bounds: tensor {step_bound(kappa_tensor)}, "
      f"unit {step_bound(kappa_unit)}")
for n, row in zip(model_sizes, model_counts):
    print(f"2D N={n} steps: tensor {row[0]}, unit {row[1]}, plain {row[2]}")
print(f"Ge cell: {SIDE} x {SIDE} x {HEIGHT} nm, slab {THICK} nm")
print(f"edge width {EDGE} nm, charge width {SIGMA} nm, charge z {DEPTH_Z} nm")
print(f"Ge relative permittivity (rough): {EPS_GE:g}")
print(f"e/eps0: {E_OVER_EPS0:.4f} V nm")
for shape, h, steps, energy in slab_rows:
    print(f"Ge grid {shape}, h {h:.4f} nm: {steps} steps, E {energy:.6f} eV")
print(f"Ge energy, independent layered solve: {reference_energy:.6f} eV")
print(f"Ge step bound: {step_bound(EPS_GE)}")
print(f"Ge plain CG, coarsest grid: {plain_steps} steps")
for c, (energy, steps) in zip(contrasts, contrast_rows):
    print(f"contrast {c:g}: {steps} steps, bound {step_bound(c)}, "
          f"E {energy:.4f} eV")
print(f"tol 1e-3: {loose_steps} steps, relative energy error {loose_error:.2e}")
print(f"macroscopic tensor: in-plane {mean_par:.3f}, normal {mean_perp:.3f}")
print(f"macroscopic ref: kappa {kappa_macro:.2f}, {macro_steps} steps, "
      f"bound {step_bound(kappa_macro)}")
print(f"potential span in slab interior: {span:.3f} V; rough gap {GAP} eV")
print(f"peak field in slab interior: {peak_field:.2f} MV/cm")
print(f"rough bulk breakdown field: {BREAKDOWN} MV/cm")
print(f"rough lattice constant {LATTICE} nm; q_TF {q_tf:.2f} 1/nm")
print(f"eps(q) at q = 1/width: {eps_of_q(1 / SIGMA):.2f}")
print(f"bulk self-energy: local {local_self:.4f}, "
      f"nonlocal {nonlocal_self:.4f} eV")
print(f"parabolic L-valley confinement energy, cube-axis normal, rough mass {MASS}: {confinement:.3f} eV")
print(f"rough Penn gap {PENN_GAP} eV: permittivity if it widens by that energy {eps_thin:.2f}")
print(f"energy with that permittivity: {thin_energy:.4f} eV")
print(f"energy with cell height 6.3 nm: {tall_energy:.4f} eV")
print(f"kT at {TEMPERATURE:.0f} K: {thermal:.4f} eV")
print(f"rough intrinsic density: {N_INTRINSIC:.0e} cm^-3")
print(f"Debye length {debye:.0f} nm; carriers per slab cell {carriers:.1e}")
print("done: every assertion held")
```

Running it gives:

```
2D model: principal values 12 s, 2 s; s = 0.5 to 1.5
2D axes: 30 +- 5 deg
tensor ref: lam_lo 0.4921, lam_hi 1.5672
packet quotients: 0.4958, 1.5613
kappa bound: tensor ref 3.184, unit ref 17.999
2D N=9: kappa preconditioned 2.575, plain 100.5
2D N=15: kappa preconditioned 2.847, plain 312.0
2D N=21: kappa preconditioned 2.951, plain 644.7
2D N=27: kappa preconditioned 3.005, plain 1102.2
relative residual tolerance: 1e-08
2D step bounds: tensor 16, unit 43
2D N=15 steps: tensor 14, unit 30, plain 114
2D N=31 steps: tensor 15, unit 34, plain 274
2D N=63 steps: tensor 15, unit 36, plain 602
Ge cell: 2.5 x 2.5 x 4.5 nm, slab 2.0 nm
edge width 0.2 nm, charge width 0.25 nm, charge z 0.5 nm
Ge relative permittivity (rough): 16
e/eps0: 18.0951 V nm
Ge grid (15, 15, 27), h 0.1667 nm: 30 steps, E 0.165848 eV
Ge grid (25, 25, 45), h 0.1000 nm: 32 steps, E 0.165848 eV
Ge grid (35, 35, 63), h 0.0714 nm: 32 steps, E 0.165848 eV
Ge grid (45, 45, 81), h 0.0556 nm: 34 steps, E 0.165848 eV
Ge energy, independent layered solve: 0.165848 eV
Ge step bound: 41
Ge plain CG, coarsest grid: 310 steps
contrast 2: 11 steps, bound 12, E 0.6155 eV
contrast 4: 16 steps, bound 19, E 0.3686 eV
contrast 8: 23 steps, bound 28, E 0.2356 eV
contrast 16: 32 steps, bound 41, E 0.1658 eV
contrast 32: 44 steps, bound 59, E 0.1299 eV
contrast 64: 62 steps, bound 85, E 0.1117 eV
tol 1e-3: 12 steps, relative energy error 2.16e-06
macroscopic tensor: in-plane 7.667, normal 1.714
macroscopic ref: kappa 71.56, 62 steps, bound 90
potential span in slab interior: 0.280 V; rough gap 0.7 eV
peak field in slab interior: 3.47 MV/cm
rough bulk breakdown field: 0.1 MV/cm
rough lattice constant 0.57 nm; q_TF 20.36 1/nm
eps(q) at q = 1/width: 10.50
bulk self-energy: local 0.1016, nonlocal 0.1277 eV
parabolic L-valley confinement energy, cube-axis normal, rough mass 0.12: 0.783 eV
rough Penn gap 4.0 eV: permittivity if it widens by that energy 11.49
energy with that permittivity: 0.1936 eV
energy with cell height 6.3 nm: 0.3160 eV
kT at 300 K: 0.0259 eV
rough intrinsic density: 2e+13 cm^-3
Debye length 756 nm; carriers per slab cell 2.5e-07
done: every assertion held
```
